# The attractive lattice gas in one dimension: steep isotherm, no transition: a program that tests the result

```python
# One-dimensional lattice gas with neighbour attraction w.
# Result under test: at half coverage (mu = -w) the isotherm slope is
#   dtheta/dmu = exp(w/(2kT)) / (4kT),
# finite for every T > 0, with no phase transition.
# Symbols: theta coverage, mu chemical potential, bw = w/kT,
#   x = (mu+w)/kT, a = exp(-bw), t = tanh(bw/4).
# Example: water on the Ti rows of TiO2(110), rough model parameters.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import zeta

# ---------- inputs ----------
T = 400.0                 # K
w = 0.10                  # eV, neighbour attraction
binding = 0.80            # eV, isolated molecule
prefactor = 1e13          # 1/s
site_nm, row_nm = 0.296, 0.65
dipole_D = 0.5            # debye, normal component
terrace_nm = 20.0
kB = sc.k / sc.e          # eV/K
kT = kB * T
bw = w / kT
t = np.tanh(bw / 4)
area = site_nm * row_nm * 1e-18
mass = 18.015 * sc.atomic_mass


# ---------- derived formulas ----------
def coverage(x, b):
    s = np.sinh(x / 2)
    return 0.5 + 0.5 * s / np.sqrt(s * s + np.exp(-b))


def slope_x(theta, b):
    q = theta * (1 - theta)
    return q * np.sqrt(1 + 4 * q * (np.exp(b) - 1))


# ---------- direct enumeration of all states ----------
def all_states(n_sites):
    return (np.arange(2**n_sites)[:, None] >> np.arange(n_sites)) & 1


N = 14
states = all_states(N)
number = states.sum(1)
bonds = (states * np.roll(states, 1, axis=1)).sum(1)


def ring_weights(x, b):
    return np.exp((x - b) * number + b * bonds)


def ring_average(x, b):
    p = ring_weights(x, b)
    p = p / p.sum()
    mean = p @ number
    return mean / N, (p @ (number - mean)**2) / N


def matrix(x, b):
    z = np.exp(x - b)
    return np.array([[1, np.sqrt(z)], [np.sqrt(z), z * np.exp(b)]])


# eigenvalues and partition function
for b in (1.0, bw):
    for x in (-1.5, 0.0, 0.7):
        root = np.sqrt(np.sinh(x / 2)**2 + np.exp(-b))
        lam = np.exp(x / 2) * (np.cosh(x / 2) + np.array([-root, root]))
        assert np.allclose(lam, np.linalg.eigvalsh(matrix(x, b)), rtol=1e-11)
        assert np.isclose((lam**N).sum(), ring_weights(x, b).sum(), rtol=1e-10)

# isotherm and slope away from half coverage (finite-ring error is tiny)
for x in (-2.5, -1.5, 1.5, 2.5):
    th, sl = ring_average(x, bw)
    assert abs(th - coverage(x, bw)) < 1e-7
    assert abs(sl - slope_x(coverage(x, bw), bw)) < 1e-6

# half coverage: ring slope with its exact finite-size factor
for b in (0.5, 1.0, bw, 5.0):
    tb = np.tanh(b / 4)
    th, sl = ring_average(0.0, b)
    factor = (1 - tb**N) / (1 + tb**N)
    assert abs(th - 0.5) < 1e-12
    assert np.isclose(sl, np.exp(b / 2) / 4 * factor, rtol=1e-10)
    p = ring_weights(0.0, b)
    p = p / p.sum()
    for r in range(1, N):
        corr = p @ (states[:, 0] * states[:, r]) - 0.25
        ref = (tb**r + tb**(N - r)) / (4 * (1 + tb**N))
        assert abs(corr - ref) < 1e-11

# mean island size, where the ring is much longer than the correlations
p = ring_weights(0.0, 1.0)
island_direct = (p @ number) / (p @ (number - bonds))
assert np.isclose(island_direct, 1 + np.exp(0.5), rtol=1e-6)

# steepest point of the infinite-row isotherm is half coverage
xs = np.linspace(-6, 6, 2401)
for b in (0.2, bw, 8.0):
    numeric = np.gradient(coverage(xs, b), xs)
    assert abs(xs[np.argmax(numeric)]) < 1e-9

# complex zeros of the partition function in u = exp(x)
for b in (1.0, bw, 6.0):
    coeff = np.bincount(number, weights=np.exp(b * (bonds - number)))
    zeros = np.roots(coeff[::-1])
    assert np.allclose(abs(zeros), 1, atol=1e-6)
    angles = np.sort(np.angle(zeros) % (2 * np.pi))
    k = np.arange(1, N + 1)
    cosine = np.sqrt(1 - np.exp(-b)) * np.cos((2 * k - 1) * np.pi / (2 * N))
    assert np.allclose(angles, np.sort(2 * np.arccos(cosine)), atol=1e-6)
    assert angles[0] > 2 * np.arcsin(np.exp(-b / 2))
edge_angle = 2 * np.arcsin(np.exp(-bw / 2))


# isotherm width, against coverage read from the leading eigenvector
def eigen_coverage(x, b):
    return np.linalg.eigh(matrix(x, b))[1][1, -1]**2


x90 = 2 * np.arcsinh(4 / 3 * np.exp(-bw / 2))
x90_numeric = brentq(lambda x: eigen_coverage(x, bw) - 0.9, 0, 6)
x10_numeric = brentq(lambda x: eigen_coverage(x, bw) - 0.1, -6, 0)
assert np.isclose(x90, x90_numeric, atol=1e-8)
assert np.isclose(-x90, x10_numeric, atol=1e-8)
width = np.exp(2 * x90)
width_langmuir = (0.9 / 0.1) / (0.1 / 0.9)


# ---------- mean-field comparison ----------
def mf_residual(theta, mu, kt):
    return theta - 1 / (1 + np.exp(-(mu + 2 * w * theta) / kt))


T_mf = w / (2 * kB)
grid = np.linspace(0, 1, 4000)
for ratio, expected in ((0.95, 3), (1.05, 1)):
    sign = np.sign(mf_residual(grid, -w, kB * T_mf * ratio))
    assert np.count_nonzero(np.diff(sign)) == expected
kt_hot, d = 1.5 * kB * T_mf, 1e-4
hi, lo = [brentq(mf_residual, 0, 1, args=(-w + q, kt_hot)) for q in (d, -d)]
assert np.isclose((hi - lo) / (2 * d), 1 / (4 * kt_hot - 2 * w), rtol=1e-3)

# ---------- gas pressure from detailed balance ----------
thermal = np.sqrt(2 * np.pi * mass * sc.k * T)
p_half = prefactor * np.exp(-(binding + w) / kT) * thermal / area
torr = sc.torr


def kinetic_coverage(pressure, n_sites=8):
    conf = all_states(n_sites)
    size = len(conf)
    adsorb = pressure * area / thermal
    gen = np.zeros((size, size))
    for i, c in enumerate(conf):
        for j in range(n_sites):
            near = c[j - 1] + c[(j + 1) % n_sites]
            leave = prefactor * np.exp(-(binding + near * w) / kT)
            rate = (leave if c[j] else adsorb) / adsorb
            gen[i ^ (1 << j), i] += rate
            gen[i, i] -= rate
    gen[-1] = 1
    rhs = np.zeros(size)
    rhs[-1] = 1
    prob = np.linalg.solve(gen, rhs)
    return prob @ conf.sum(1) / n_sites


def trace_coverage(x, n_sites=8, h=1e-5):
    f = [np.log(np.trace(np.linalg.matrix_power(matrix(x + q, bw), n_sites)))
         for q in (h, -h)]
    return (f[0] - f[1]) / (2 * h * n_sites)


for ratio in (0.6, 1.0, 1.3):
    assert np.isclose(kinetic_coverage(ratio * p_half),
                      trace_coverage(np.log(ratio)), atol=1e-7)


# ---------- size of neglected effects ----------
def second_difference(f, h=1e-3):
    return (f(h) - 2 * f(0.0) + f(-h)) / h**2


def strip_eigs(rows, w_cross, shift=0.0):
    c = all_states(rows).astype(float)
    bc = w_cross / kT
    side = (c * np.roll(c, 1, axis=1)).sum(1)
    half = np.exp(0.5 * ((shift - bw - bc) * c.sum(1) + bc * side))
    m = half[:, None] * np.exp(bw * (c @ c.T)) * half[None, :]
    return np.linalg.eigvalsh(m)[-2:]


def strip_slope(rows, w_cross):
    return second_difference(
        lambda q: np.log(strip_eigs(rows, w_cross, q)[-1])) / rows


slope_lnp = np.exp(bw / 2) / 4
slope_mu = slope_lnp / kT
assert np.isclose(strip_slope(6, 0.0), slope_lnp, rtol=1e-4)
dw = 5e-4
response = (strip_slope(6, dw) - strip_slope(6, -dw)) / (2 * dw / kT)
assert np.isclose(response, 2 * slope_lnp**2, rtol=1e-2)

# net inter-row attraction at which a two-dimensional transition sets in
w_cross_crit = 2 * kT * np.arcsinh(1 / np.sinh(bw / 2))


def crossing(w_cross):
    g = []
    for rows in (6, 8):
        e = strip_eigs(rows, w_cross)
        g.append(rows * np.log(e[1] / e[0]))
    return g[0] - g[1]


w_cross_strip = brentq(crossing, 0.01, 0.07, xtol=1e-6)
assert np.isclose(w_cross_strip, w_cross_crit, rtol=0.03)

# dipole repulsion: all sites of other rows, and second neighbours in the row
# (normal components in vacuum; substrate image dipoles, which add to the
# repulsion between rows, and in-plane components are left out)
dipole = dipole_D * 1e-21 / sc.c
dip_const = dipole**2 / (4 * np.pi * sc.epsilon_0) / sc.e * 1e27  # eV nm^3


def plane_sum(radius):
    i = np.arange(-int(radius / site_nm) - 1, int(radius / site_nm) + 2)
    j = np.arange(-int(radius / row_nm) - 1, int(radius / row_nm) + 2)
    r = np.hypot(site_nm * i[:, None], row_nm * j[None, :])
    keep = (r > 0) & (r <= radius)
    return (r[keep]**-3.0).sum() + 2 * np.pi / (site_nm * row_nm * radius)


assert np.isclose(plane_sum(60.0), plane_sum(120.0), rtol=1e-3)
v_cross = dip_const * (plane_sum(120.0) - 2 * zeta(3) / site_nm**3)
cross_factor = 1 / (1 + v_cross * slope_mu)
cross_factor_strip = strip_slope(8, -v_cross / 2) / slope_lnp
w_second = -dip_const / (2 * site_nm)**3


def second_neighbour_slope(w2):
    b2 = w2 / kT

    def log_lambda(q):
        m = np.zeros((4, 4))
        for i in (0, 1):
            for j in (0, 1):
                for k in (0, 1):
                    m[2 * i + j, 2 * j + k] = np.exp(
                        (q - bw - b2) * k + bw * j * k + b2 * i * k)
        return np.log(np.linalg.eigvals(m).real.max())
    return second_difference(log_lambda)


assert np.isclose(second_neighbour_slope(0.0), slope_lnp, rtol=1e-4)
second_factor = second_neighbour_slope(w_second) / slope_lnp


# row with two free ends
def log_open(x, n_sites):
    v = np.array([1.0, np.exp((x - bw) / 2)])
    return np.log(v @ np.linalg.matrix_power(matrix(x, bw), n_sites - 1) @ v)


def open_coverage(n_sites, h=1e-4):
    return (log_open(h, n_sites) - log_open(-h, n_sites)) / (2 * h * n_sites)


open_bonds = (states[:, 1:] * states[:, :-1]).sum(1)
p = np.exp(-bw * number + bw * open_bonds)
assert np.isclose(open_coverage(N), p @ number / p.sum() / N, atol=1e-6)
n_row = int(round(terrace_nm / site_nm))
open_theta = open_coverage(n_row)
open_slope = second_difference(lambda q: log_open(q, n_row)) / n_row

stay = [np.exp((binding + m * w) / kT) / prefactor for m in (0, 1, 2)]

# ---------- printed results ----------
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"attraction w = {w:.2f} eV, w/kT = {bw:.4f}")
print(f"binding energy = {binding:.2f} eV, prefactor = {prefactor:.0e} 1/s")
print(f"site spacing = {site_nm} nm, row spacing = {row_nm} nm")
print(f"exp(w/2kT) = {np.exp(bw/2):.4f}")
print(f"half-coverage slope dtheta/dmu = {slope_mu:.2f} 1/eV")
print(f"Langmuir slope (w=0) = {1/(4*kT):.3f} 1/eV")
print(f"dtheta/dln p = {slope_lnp:.4f}, Langmuir = {0.25:.2f}")
print(f"t = tanh(w/4kT) = {t:.4f}")
print(f"correlation length = {-1/np.log(t):.3f} sites")
island = 1 + np.exp(bw / 2)
print(f"mean island = {island:.3f} molecules, {island*site_nm:.2f} nm")
print(f"edge angle of complex zeros = {edge_angle:.4f} rad")
print(f"half-coverage pressure = {p_half/torr:.3e} Torr")
print(f"pressure at 10% coverage = {p_half/torr*np.exp(-x90):.3e} Torr")
print(f"pressure at 90% coverage = {p_half/torr*np.exp(x90):.3e} Torr")
print(f"p90/p10 = {width:.3f}, Langmuir = {width_langmuir:.1f}")
print(f"mean-field critical temperature = {T_mf:.1f} K")
print(f"mean-field slope at {T:.0f} K = {1/(4*kT-2*w):.2f} 1/eV")
for temp in (100, 200, 300, 400, 500, 600):
    b = w / (kB * temp)
    print(f"T = {temp} K: slope = {np.exp(b/2)/(4*kB*temp):.4g} 1/eV, "
          f"corr. length = {-1/np.log(np.tanh(b/4)):.4g} sites")
print("neglected effects:")
print(f"normal dipole = {dipole_D} D, full-layer potential step = "
      f"{dipole/(area*sc.epsilon_0):.3f} V")
print(f"vacuum repulsion of normal dipoles, other rows = {v_cross*1e3:.3f} meV")
print(f"slope factor, mean field between rows = {cross_factor:.3f}")
print(f"slope factor, 8-row strip, facing sites = {cross_factor_strip:.3f}")
print(f"second-neighbour dipole repulsion = {-w_second*1e3:.3f} meV")
print(f"slope factor, second neighbours = {second_factor:.3f}")
print(f"net inter-row attraction for 2D transition = {w_cross_crit*1e3:.2f} meV")
print(f"same from 6- and 8-row strips = {w_cross_strip*1e3:.2f} meV")
print(f"row of {terrace_nm:.0f} nm = {n_row} sites with free ends")
print(f"its coverage at half-coverage pressure = {open_theta:.4f}")
print(f"its dtheta/dln p there = {open_slope:.4f}")
for m in (0, 1, 2):
    print(f"residence time with {m} neighbours = {stay[m]:.3e} s")
print(f"slope factor if w is 0.02 eV larger = {np.exp(0.01/kT):.3f}")
print(f"slope factor if w is 0.02 eV smaller = {np.exp(-0.01/kT):.3f}")
print("all assertions hold")
```

Running it gives:

```
temperature = 400 K, kT = 0.03447 eV
attraction w = 0.10 eV, w/kT = 2.9011
binding energy = 0.80 eV, prefactor = 1e+13 1/s
site spacing = 0.296 nm, row spacing = 0.65 nm
exp(w/2kT) = 4.2655
half-coverage slope dtheta/dmu = 30.94 1/eV
Langmuir slope (w=0) = 7.253 1/eV
dtheta/dln p = 1.0664, Langmuir = 0.25
t = tanh(w/4kT) = 0.6202
correlation length = 2.093 sites
mean island = 5.266 molecules, 1.56 nm
edge angle of complex zeros = 0.4733 rad
half-coverage pressure = 5.748e-05 Torr
pressure at 10% coverage = 3.106e-05 Torr
pressure at 90% coverage = 1.064e-04 Torr
p90/p10 = 3.424, Langmuir = 81.0
mean-field critical temperature = 580.2 K
mean-field slope at 400 K = -16.10 1/eV
T = 100 K: slope = 9604 1/eV, corr. length = 165.5 sites
T = 200 K: slope = 263.9 1/eV, corr. length = 9.088 sites
T = 300 K: slope = 66.9 1/eV, corr. length = 3.435 sites
T = 400 K: slope = 30.94 1/eV, corr. length = 2.093 sites
T = 500 K: slope = 18.52 1/eV, corr. length = 1.542 sites
T = 600 K: slope = 12.72 1/eV, corr. length = 1.249 sites
neglected effects:
normal dipole = 0.5 D, full-layer potential step = 0.979 V
vacuum repulsion of normal dipoles, other rows = 8.210 meV
slope factor, mean field between rows = 0.797
slope factor, 8-row strip, facing sites = 0.784
second-neighbour dipole repulsion = 0.752 meV
slope factor, second neighbours = 0.980
net inter-row attraction for 2D transition = 32.94 meV
same from 6- and 8-row strips = 32.85 meV
row of 20 nm = 68 sites with free ends
its coverage at half-coverage pressure = 0.4760
its dtheta/dln p there = 1.0152
residence time with 0 neighbours = 1.201e-03 s
residence time with 1 neighbours = 2.185e-02 s
residence time with 2 neighbours = 3.976e-01 s
slope factor if w is 0.02 eV larger = 1.337
slope factor if w is 0.02 eV smaller = 0.748
all assertions hold
```
